# The Cahill–Pohl minimum thermal conductivity, evaluated for silica glass

## Definitions and conventions

Consider an isotropic solid with $n$ atoms per unit volume. Its vibrations are described by the Debye model: three branches of sound waves, one longitudinal with speed $v_l$ and two transverse with speed $v_t$. In branch $i$ the angular frequency is $\omega=v_iq$, where $q$ is the magnitude of the wavevector. The solid has $3n$ vibrational modes per volume, and each branch is cut off so that it holds $n$ of them. Here $n$ counts atoms, not formula units, because each atom contributes three degrees of freedom.

The thermal conductivity $\kappa$ is defined by $j=-\kappa\,dT/dx$, where $j$ is the heat current density along $x$. Boltzmann's constant is written $k$.

The Cahill–Pohl estimate rests on one assumption about damping. The relaxation time $\tau$ of a mode's occupation is half its period of oscillation:

$$
\tau=\frac12\,\frac{2\pi}{\omega}=\frac{\pi}{\omega}.
$$

The mean free path is then half a wavelength,

$$
\Lambda=v_i\tau=\frac{\pi v_i}{\omega}=\frac{\pi}{q}=\frac{\lambda}{2}.
$$

The idea is that a wave which loses its direction within half a wavelength has hardly travelled as a wave at all, so a shorter path would have little meaning. This is a plausible place to stop, not a theorem. The result is called the minimum thermal conductivity, but it is an estimate and not a rigorous lower bound.

## A back-of-envelope value

At high temperature every mode has heat capacity $k$, so the heat capacity per volume is $C=3nk$. The kinetic expression for the conductivity is $\kappa\approx\frac13Cv\Lambda$. The shortest sensible path should be about one atomic spacing, $\Lambda\approx n^{-1/3}$, and a fair mean speed is $v=(v_l+2v_t)/3$. Hence

$$
\kappa\approx\frac13\,(3nk)\,\frac{v_l+2v_t}{3}\,n^{-1/3}
=\frac13\,k\,n^{2/3}(v_l+2v_t).
$$

The dependence on density and sound speed is already in place. What remains is to replace the guessed path by the half wavelength of each mode, which changes the factor $1/3$, and to treat the heat capacity at finite temperature.

## Conductivity of damped modes

Let $N$ be the mean occupation of a mode and $N_0$ its equilibrium value at the local temperature,

$$
N_0=\frac{1}{e^x-1},\qquad x=\frac{\hbar\omega}{kT}.
$$

In a steady state, drift along the temperature gradient is balanced by relaxation towards local equilibrium:

$$
v_x\frac{\partial N}{\partial x_{\rm pos}}=-\frac{N-N_0}{\tau},
$$

where $x_{\rm pos}$ is the position along the gradient and $v_x$ the component of the mode's velocity in that direction. To first order in the gradient, $N$ on the left may be replaced by $N_0$, which depends on position through $T$ alone. The deviation from equilibrium is therefore

$$
\delta N=N-N_0=-\tau v_x\,\frac{\partial N_0}{\partial T}\,\frac{dT}{dx_{\rm pos}}.
$$

Each mode carries the energy current $\hbar\omega\,v_xN$. The equilibrium part $N_0$ gives no net current, since modes with opposite velocities cancel. In a volume $V$ this leaves

$$
j=\frac1V\sum\hbar\omega\,v_x\,\delta N
=-\left[\frac1V\sum c\,v_x^2\,\tau\right]\frac{dT}{dx_{\rm pos}},
\qquad c=\hbar\omega\frac{\partial N_0}{\partial T}.
$$

The bracket is $\kappa$. The minus sign of $\delta N$ has become the minus sign in the definition of $\kappa$, so the conductivity is positive.

The heat capacity $c$ of one mode follows from $\partial x/\partial T=-x/T$:

$$
c=\hbar\omega\,\frac{-e^x}{(e^x-1)^2}\left(-\frac xT\right)
=k\,\frac{x^2e^x}{(e^x-1)^2}.
$$

In an isotropic solid the average of $v_x^2$ over directions is $v_i^2/3$. Each mode thus contributes its heat capacity times a diffusivity

$$
D=\frac{v_i^2\tau}{3}=\frac{\pi v_i^2}{3\omega}.
$$

### What the relaxation time means

The same diffusivity results from a random walk in which energy flies at speed $v$ and then takes a new random direction. Exponential relaxation corresponds to exponentially distributed flight times with mean $\tau$, whose mean square is $2\tau^2$. Successive flights are uncorrelated, so $M$ flights give a mean square displacement $2Mv^2\tau^2$ in a mean time $M\tau$. In three dimensions

$$
D=\frac{2Mv^2\tau^2}{6M\tau}=\frac{v^2\tau}{3}.
$$

If instead every flight lasted the same time $\tau$, the mean square flight time would be $\tau^2$ and the diffusivity $v^2\tau/6$, half as large. The phrase "lifetime of half a period" therefore fixes the conductivity only after one has said what kind of lifetime is meant. Here it is the exponential relaxation time.

### How far the kinetic picture can be trusted

The Boltzmann equation presumes that a mode oscillates many times before it decays, $\omega\tau\gg1$. The present assumption gives $\omega\tau=\pi$. The derivation from here on is controlled in the sense that no further approximation is made within the model, but the model itself is used at the edge of its validity. Since $\kappa$ is proportional to $\tau$, doubling the lifetime to a full period would double the result.

## The Debye sum

For one branch, the number of wavevectors per volume between $q$ and $q+dq$ is

$$
\frac{4\pi q^2\,dq}{(2\pi)^3}=\frac{q^2\,dq}{2\pi^2}.
$$

Inserting $q=\omega/v_i$ and $dq=d\omega/v_i$ gives the density of modes in frequency,

$$
g_i(\omega)=\frac{\omega^2}{2\pi^2v_i^3}.
$$

The cutoff wavevector $q_D$ follows from the requirement of $n$ modes per volume:

$$
\int_0^{q_D}\frac{q^2\,dq}{2\pi^2}=\frac{q_D^3}{6\pi^2}=n
\quad\Longrightarrow\quad q_D=(6\pi^2n)^{1/3}.
$$

It is the same for all branches. The cutoff frequencies $\omega_i=v_iq_D$ and the Debye temperatures

$$
\Theta_i=\frac{\hbar\omega_i}{k}=\frac{\hbar v_i}{k}(6\pi^2n)^{1/3}
$$

differ between longitudinal and transverse waves.

The contribution of branch $i$ is the integral of mode density, heat capacity and diffusivity:

$$
\kappa_i=\int_0^{\omega_i}\frac{\omega^2}{2\pi^2v_i^3}\;c\;\frac{\pi v_i^2}{3\omega}\,d\omega
=\frac{1}{6\pi v_i}\int_0^{\omega_i}c\,\omega\,d\omega.
$$

At low frequency $c\to k$ and the integrand vanishes as $\omega$. The long mean free paths of low-frequency modes do no harm: the path grows only as $1/\omega$, while the density of modes falls as $\omega^2$.

Now substitute $\omega=(kT/\hbar)x$. The factor $\omega\,d\omega$ becomes $(kT/\hbar)^2x\,dx$, and the upper limit becomes $\Theta_i/T$:

$$
\kappa_i=\frac{k}{6\pi v_i}\left(\frac{kT}{\hbar}\right)^2J\!\left(\frac{\Theta_i}{T}\right),
\qquad
J(y)=\int_0^y\frac{x^3e^x}{(e^x-1)^2}\,dx.
$$

By the definition of $\Theta_i$, $kT/\hbar=v_iq_D\,T/\Theta_i$. Therefore

$$
\kappa_i=\frac{q_D^2}{6\pi}\,k\,v_i\left(\frac{T}{\Theta_i}\right)^2J\!\left(\frac{\Theta_i}{T}\right),
$$

and the numerical factor is

$$
\frac{q_D^2}{6\pi}=\frac{(6\pi^2)^{2/3}}{6\pi}\,n^{2/3}
=6^{-1/3}\,\pi^{1/3}\,n^{2/3}
=\left(\frac{\pi}{6}\right)^{1/3}n^{2/3}.
$$

Summing over the three branches gives the Cahill–Pohl formula:

$$
\boxed{\;\kappa=\left(\frac{\pi}{6}\right)^{1/3}k\,n^{2/3}\sum_{i=1}^{3}v_i\left(\frac{T}{\Theta_i}\right)^2\int_0^{\Theta_i/T}\frac{x^3e^x}{(e^x-1)^2}\,dx\;}
$$

## High temperature

For $T$ well above the Debye temperatures, $x$ is small throughout the integral. Since $e^x-1=2e^{x/2}\sinh(x/2)$, the heat capacity can be written with $u=x/2$ as

$$
\frac ck=\frac{u^2}{\sinh^2u}.
$$

From $\sinh u=u(1+u^2/6+u^4/120+\dots)$ one finds

$$
\frac{\sinh^2u}{u^2}=1+\frac{u^2}{3}+\left(\frac1{36}+\frac1{60}\right)u^4+\dots
=1+\frac{u^2}{3}+\frac{2u^4}{45}+\dots
$$

The reciprocal is

$$
\frac ck=1-\frac{u^2}{3}+\left(\frac19-\frac2{45}\right)u^4-\dots
=1-\frac{x^2}{12}+\frac{x^4}{240}-\dots
$$

Multiplying by $x$ and integrating from $0$ to $y$ gives

$$
J(y)=\frac{y^2}{2}-\frac{y^4}{48}+\frac{y^6}{1440}-\dots
=\frac{y^2}{2}\left(1-\frac{y^2}{24}+\frac{y^4}{720}-\dots\right).
$$

The leading term cancels the factor $(T/\Theta_i)^2=1/y^2$ and leaves $1/2$. Hence

$$
\boxed{\;\kappa_\infty=\frac12\left(\frac{\pi}{6}\right)^{1/3}k\,n^{2/3}(v_l+2v_t)
=0.403\,k\,n^{2/3}(v_l+2v_t)\;}
$$

The difference from the envelope factor $1/3$ can be traced to the mean free path. In the classical limit all modes have equal weight, and the mean of $1/q$ over the Debye sphere is

$$
\left\langle\frac1q\right\rangle=\frac{\int_0^{q_D}q\,dq}{\int_0^{q_D}q^2\,dq}
=\frac{q_D^2/2}{q_D^3/3}=\frac{3}{2q_D}.
$$

The mean half wavelength is thus $3\pi/(2q_D)=1.21\,n^{-1/3}$. The guess of one atomic spacing was short by this factor, and $1.21/3=0.403$.

In the same limit the contribution of a branch per frequency interval is proportional to $\omega$ up to its cutoff $\omega_i$. The part below half the cutoff is $(1/2)^2=1/4$, so three quarters of the conductivity of each branch comes from the upper half of that branch's own frequency range, that is from $q>q_D/2$. These are the modes for which the Debye description, with its constant sound speed, is least secure.

## Low temperature

For $T\ll\Theta_i$ the upper limit of $J$ may be taken to infinity. Integration by parts, with $e^x/(e^x-1)^2=-\frac{d}{dx}(e^x-1)^{-1}$ and vanishing boundary terms, gives

$$
J(\infty)=3\int_0^\infty\frac{x^2}{e^x-1}\,dx
=3\sum_{m=1}^\infty\int_0^\infty x^2e^{-mx}\,dx
=3\sum_{m=1}^\infty\frac{2}{m^3}=6\,\zeta(3).
$$

The form of $\kappa_i$ before $q_D$ was introduced then yields

$$
\kappa\to\frac{\zeta(3)\,k^3T^2}{\pi\hbar^2}\left(\frac1{v_l}+\frac2{v_t}\right).
$$

The atomic density has dropped out, as it must when the cutoff is out of reach. The power of $T$ is also clear: the heat capacity grows as $T^3$, while the half wavelength of the thermally excited modes shrinks as $1/T$.

This limit belongs to the model and does not give the size of the conductivity of a real glass. Sound whose wavelength is much longer than the scale of the disorder sees nearly a uniform medium and travels much farther than $\lambda/2$. The measured low-temperature conductivity is well above the estimate, for silica by a factor of roughly 20 at 10 K. Below about 1 K glasses do follow nearly a $T^2$ law, but for silica the size is several hundred times the estimate, which corresponds to a path of the order of a hundred wavelengths or more. The scattering there is usually ascribed to tunnelling states, which the model does not contain.

## Silica glass

The inputs are rough measured sizes: density $2.2\ \mathrm{g/cm^3}$, $v_l=6.0\ \mathrm{km/s}$ and $v_t=3.8\ \mathrm{km/s}$. With the molar mass $M=60.08\ \mathrm{g/mol}$ of SiO$_2$ and three atoms per formula unit,

$$
n=\frac{3\rho N_A}{M}=6.615\times10^{28}\ \mathrm{m^{-3}},
\qquad
k\,n^{2/3}=2.258\times10^{-4}\ \mathrm{J/(K\,m^2)}.
$$

The sum of speeds is $v_l+2v_t=13.6\ \mathrm{km/s}$. The envelope value is therefore

$$
\tfrac13\,(2.258\times10^{-4})(13600)\ \mathrm{W/(m\,K)}=1.02\ \mathrm{W/(m\,K)},
$$

and the high-temperature limit of the full formula is

$$
\kappa_\infty=0.403\,(2.258\times10^{-4})(13600)\ \mathrm{W/(m\,K)}=1.24\ \mathrm{W/(m\,K)}.
$$

Counting SiO$_2$ units instead of atoms would reduce $n^{2/3}$ by the factor $3^{-2/3}=0.48$ and give $0.60\ \mathrm{W/(m\,K)}$. That count would leave out two thirds of the vibrational modes.

The cutoff wavevector is $q_D=1.576\ \text{Å}^{-1}$, so the shortest mean free path is $\pi/q_D=1.99\ \text{Å}$. The mean atomic spacing $n^{-1/3}$ is $2.47\ \text{Å}$. At the cutoff the path is shorter than this mean spacing and not much longer than a Si–O bond (roughly $1.6\ \text{Å}$), which again shows that the "free path" should not be taken literally.

The Debye temperatures are $\Theta_l=722\ \mathrm K$ and $\Theta_t=458\ \mathrm K$. Room temperature is below both, and the integrals have to be evaluated. At $T=300\ \mathrm K$ the upper limits are $2.408$ and $1.525$, with $J=2.314$ and $1.059$. The branch contributions are

$$
\kappa_l=0.806\,(2.258\times10^{-4})(6000)\,\frac{2.314}{2.408^2}\ \mathrm{W/(m\,K)}=0.436\ \mathrm{W/(m\,K)},
$$

$$
\kappa_t=0.806\,(2.258\times10^{-4})(3800)\,\frac{1.059}{1.525^2}\ \mathrm{W/(m\,K)}=0.315\ \mathrm{W/(m\,K)}.
$$

With two transverse branches,

$$
\boxed{\;\kappa(300\ \mathrm K)=0.436+2(0.315)=1.07\ \mathrm{W/(m\,K)}\;}
$$

This is $86\%$ of the high-temperature limit. The expansion through $y^4$ gives the same value to within $0.4\%$, even though $y$ exceeds one. The envelope value lies close to $1.07$ because two errors nearly cancel: its mean free path is too short, and its classical heat capacity is too large.

The temperature dependence in the model is as follows.

| $T$ (K) | $\kappa$ (W/(m K)) | $\kappa/\kappa_\infty$ |
|---:|---:|---:|
| 10 | 0.0063 | 0.005 |
| 30 | 0.056 | 0.046 |
| 100 | 0.49 | 0.39 |
| 300 | 1.07 | 0.86 |
| 600 | 1.19 | 0.96 |
| 1000 | 1.22 | 0.99 |

At 30 K the $T^2$ law and the full formula agree to the digits shown. An explicit sum over the lowest $2\times10^5$ wavevectors of a finite box, which uses neither the Debye density of modes nor the cutoff formula, confirms the full formula at 100, 300 and 1000 K. The agreement is about two parts in $10^4$ when the grid is shifted by half a step to avoid $q=0$, and about eight parts in $10^4$ on the unshifted periodic grid with $q=0$ left out.

## Comparison with the measured size

The measured conductivity of silica glass at room temperature is roughly $1.4\ \mathrm{W/(m\,K)}$. The estimate is $0.76$ of this. Rounding of the inputs cannot account for the gap: shifting the density by $0.05\ \mathrm{g/cm^3}$ and each speed by $0.05\ \mathrm{km/s}$, in all combinations of sign, gives values from $1.04$ to $1.09\ \mathrm{W/(m\,K)}$.

The uncertainty of the model is larger. If all modes had the same lifetime measured in periods, matching the rough measured value would require

$$
\frac{\tau\omega}{2\pi}=\frac12\times\frac{1.4}{1.065}=0.66
$$

periods instead of one half. A full period would give $2.1\ \mathrm{W/(m\,K)}$, and flights of fixed duration $\pi/\omega$ would give $0.53\ \mathrm{W/(m\,K)}$. These figures keep the constant sound speed. With a dispersion $\omega=(2v_iq_D/\pi)\sin(\pi q/2q_D)$, whose group velocity vanishes at the cutoff, the same half-period lifetime gives $0.39\ \mathrm{W/(m\,K)}$ at 300 K, and the match would need $1.8$ periods. The comparison thus points to a lifetime between about half a period and two periods, depending on the spectrum assumed, and cannot single out the half period.

Nor does it establish the Debye spectrum. The longitudinal cutoff lies at $15\ \mathrm{THz}$, whereas the bond-stretching vibrations of silica lie at roughly $30\ \mathrm{THz}$ and somewhat above. Such modes hold less heat at room temperature than the Debye modes that stand in for them, and their diffusivity is not set by a sound speed. The model's heat capacity at 300 K is about $1060\ \mathrm{J/(kg\,K)}$, against a measured value of roughly $740\ \mathrm{J/(kg\,K)}$, so part of the near agreement comes from a heat capacity that is too large. With the measured heat capacity and the mean speed, $3\kappa/(Cv)$ is about $5.7\ \text{Å}$. The near agreement at 300 K therefore indicates that heat in silica moves over distances of a few atomic spacings. It is not a measurement of the lifetime of any particular mode.

## Table of computed values

```
density (rough input): 2.2 g/cm^3
v_l (rough input): 6.0 km/s
v_t (rough input): 3.8 km/s
molar mass of SiO2: 60.083 g/mol
atom density n: 6.6152e+28 m^-3
n^(2/3): 1.6357e+19 m^-2
k n^(2/3): 2.2583e-04 J/(K m^2)
v_l + 2 v_t: 13.6 km/s
cutoff wavevector: 1.5764 1/angstrom
cutoff frequency, longitudinal: 15.05 THz
cutoff frequency, transverse: 9.53 THz
Theta_l: 722.5 K
Theta_t: 457.6 K
half period at cutoff, longitudinal: 33.2 fs
half period at cutoff, transverse: 52.4 fs
shortest mean free path: 1.993 angstrom
atomic spacing n^(-1/3): 2.473 angstrom
diffusivity at cutoff, longitudinal: 0.399 mm^2/s
diffusivity at cutoff, transverse: 0.252 mm^2/s
(pi/6)^(1/3): 0.80600
high-T prefactor, formula: 0.40300
high-T prefactor, mode sum: 0.40304
share of high-T kappa above half cutoff, mode sum: 0.7497
largest relative error formula vs mode sum: 1.7e-04
D/(v^2 tau), exponential flight times: 0.3356
D/(v^2 tau), fixed flight times: 0.1668
Theta_l/T at 300 K: 2.4082
Theta_t/T at 300 K: 1.5252
J(Theta_l/T) at 300 K: 2.3143
J(Theta_t/T) at 300 K: 1.0585
kappa at 300 K, longitudinal branch: 0.4358 W/(m K)
kappa at 300 K, each transverse branch: 0.3147 W/(m K)
kappa at 300 K, total: 1.0653 W/(m K)
kappa at 300 K, series to fourth order: 1.0694 W/(m K)
kappa at 300 K, lowest with rounded inputs: 1.043 W/(m K)
kappa at 300 K, highest with rounded inputs: 1.088 W/(m K)
kappa, high-T limit: 1.2377 W/(m K)
high-T limit if SiO2 units are counted: 0.5950 W/(m K)
T = 10 K: kappa 0.00627 W/(m K), fraction of limit 0.0051
T = 30 K: kappa 0.05647 W/(m K), fraction of limit 0.0456
T = 100 K: kappa 0.48691 W/(m K), fraction of limit 0.3934
T = 300 K: kappa 1.06531 W/(m K), fraction of limit 0.8607
T = 600 K: kappa 1.18982 W/(m K), fraction of limit 0.9613
T = 1000 K: kappa 1.22005 W/(m K), fraction of limit 0.9857
low-T coefficient kappa/T^2: 6.2747e-05 W/(m K^3)
T^2 law at 30 K: 0.05647 W/(m K)
measured kappa (rough input): 1.4 W/(m K)
estimate / rough measured: 0.76
lifetime needed to match: 0.66 periods
```
